# Why narrow insulating trenches charge positively at the bottom: test program

```python
"""Charging of the bottom of an insulating trench by plasma ions and electrons.

Result under test: the bottom potential V (relative to the top surface) is the
unique root of tau_i(V) = tau_e(V), where tau is the fraction of the particles
entering the mouth that reaches the bottom. The potential rises linearly with
depth unless another profile is named. Walls absorb every particle.
This closure fails for shallow trenches: as A tends to 0 its V tends to the
minimum ion energy per charge, whereas a flat floating surface has V = 0.
A = depth/width; Te = electron temperature, Ti = transverse ion temperature,
both in eV. V1 = RF sheath amplitude, V0 = mean sheath drop, both in V.
Scaled trajectories use width = 1 and speed = sqrt(kinetic energy in eV).
Material, plasma and collision parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfcx, ive

rng = np.random.default_rng(12)
e, me, eps0 = sc.e, sc.m_e, sc.epsilon_0
M = 39.948 * sc.atomic_mass
Te, Ti, V1 = 3.0, 0.1, 50.0
width, depth, oxide_left = 100e-9, 1000e-9, 500e-9
A0 = depth / width
eps_r, freq, n_edge = 3.9, 400e3, 6e16

V0 = Te * (0.5*np.log(M/(2*np.pi*me)) + np.log(ive(0, V1/Te)) + V1/Te)
Emean = V0 + Te/2
Emax = Emean + V1
Emin = Emean - V1
nodes, weights = np.polynomial.legendre.leggauss(300)


def gauss_nodes(a, b):
    return a + (b-a)*(nodes+1)/2, weights*(b-a)/2


def G(b):
    b = np.maximum(b, 1e-12)
    return erf(b) + np.expm1(-b*b)/(b*np.sqrt(np.pi))


def mean_speed(k0, k1, profile):
    """Depth divided by transit time, for start and end energies k0, k1."""
    if profile == "linear":
        return (np.sqrt(k0)+np.sqrt(k1))/2
    if profile == "mouth":
        return np.sqrt(k1)
    if profile == "bottom":
        return np.sqrt(k0)
    change = np.abs(k1-k0)
    ratio = np.sqrt(change/k0)
    if np.all(k1 >= k0):
        return np.sqrt(change)/np.arcsinh(ratio)
    return np.sqrt(change)/np.arcsin(np.minimum(ratio, 1))


def tau_e(V, A=A0, profile="linear", barrier=0.0):
    start = np.sqrt(barrier/Te)
    u, wt = gauss_nodes(start, start+8)
    k0 = Te*u*u
    speed = mean_speed(k0, k0+V, profile)
    return np.sum(wt*2*u*np.exp(-u*u)*G(speed/(A*np.sqrt(Te))))


def ion_phases(V):
    limit = np.arccos(np.clip((V-Emean)/V1, -1, 1))
    theta, wt = gauss_nodes(0, limit)
    return np.maximum(Emean+V1*np.cos(theta), V), wt/np.pi


def tau_i(V, A=A0, profile="linear", T=Ti):
    E, wt = ion_phases(V)
    speed = mean_speed(E, E-V, profile)
    return np.sum(wt*G(speed/(A*np.sqrt(T))))


def balance(A=A0, profile="linear", T=Ti, barrier=0.0, capture=1.0):
    def net(V):
        return (tau_i(V, A, profile, T)
                - capture*tau_e(V, A, profile, barrier))
    return brentq(net, 1e-6, Emax-1e-9)


def trace(x, vx, vz, dV, A, N=50, spans=2, side=0.0):
    """Step trajectories; dV is the vertical energy gained by the bottom.
    Returned codes: 0 in flight, 1 bottom, 2 wall, 3 back out of the mouth."""
    x, vx, vz = x.copy(), vx.copy(), vz.copy()
    z, code = np.zeros_like(x), np.zeros(len(x), int)
    dt = A/(N*np.sqrt(np.maximum(vz**2, vz**2+dV)))
    az, ax = dV/(2*A), side/2
    for _ in range(spans*N+2):
        dx = vx*dt+ax*dt*dt/2
        dz = vz*dt+az*dt*dt/2
        xn, zn = x+dx, z+dz
        wall = (xn < 0) | (xn > 1)
        end = (zn < 0) | (zn > A)
        fx = np.where(wall, (np.where(xn > 1, 1., 0.)-x)
                      / np.where(wall, dx, 1), 2)
        fz = np.where(end, (np.where(zn > A, A, 0.)-z)
                      / np.where(end, dz, 1), 2)
        new = np.where(fx < fz, 2, np.where(zn > A, 1, 3))
        code = np.where((code == 0) & (wall | end), new, code)
        x, z = xn, zn
        vx, vz = vx+ax*dt, vz+az*dt
    return code


def sample(kind, n):
    x = rng.random(n)
    if kind == "ion":
        E = Emean+V1*np.cos(2*np.pi*rng.random(n))
        return x, rng.normal(0, np.sqrt(Ti/2), n), np.sqrt(E)
    return (x, rng.normal(0, np.sqrt(Te/2), n),
            np.sqrt(rng.exponential(Te, n)))


def agrees(count, n, p):
    return abs(count/n-p) < 4.5*np.sqrt(p*(1-p)/n)+3e-4


# Sampled electrons against an RF sheath: mean flux and surviving energy.
n = 3_000_000
left = (rng.exponential(Te, n) - V0
        - V1*np.cos(2*np.pi*rng.random(n)))
left = left[left > 0]
flux_ratio = np.sqrt(2*np.pi*me/M)
assert V0 > V1
assert agrees(len(left), n, flux_ratio)
assert abs(left.mean()-Te) < 5*Te/np.sqrt(len(left))

# Zero-field transmission, deep-trench formula and uniqueness of the root.
for A in (0.5, 2., 10.):
    assert abs(tau_e(0, A)-(np.sqrt(1+A*A)-A)) < 2e-6


def deep_sum(V):
    eta = V/Te
    return 1+erfcx(np.sqrt(eta))+2*np.sqrt(eta/np.pi)


V = balance()
te, ti = tau_e(V), tau_i(V)
te_deep = deep_sum(V)/(4*A0)
assert abs(te_deep/te-1) < 0.04
assert abs(deep_sum(V)/400/tau_e(V, 100.)-1) < 1e-3
scan = np.linspace(0, Emax-1e-6, 150)
net_scan = np.array([tau_i(v)-tau_e(v) for v in scan])
assert np.all(np.diff(net_scan) < 0)
assert net_scan[0] > 0 > net_scan[-1]

# Stepped trajectories at the predicted potential, including escape.
n = 150_000
codes_i = trace(*sample("ion", n), -V, A0, spans=4)
codes_e = trace(*sample("electron", n), V, A0)
assert agrees(np.sum(codes_i == 1), n, ti)
assert agrees(np.sum(codes_e == 1), n, te)
limit = np.arccos((V-Emean)/V1)
theta, wt = gauss_nodes(limit, np.pi)
Eturn = Emean+V1*np.cos(theta)
escape = np.sum(wt/np.pi*G(V/(4*A0*np.sqrt(Eturn*Ti))))
assert agrees(np.sum(codes_i == 3), n, escape)
wall_excess = np.mean(codes_e == 2)-np.mean(codes_i == 2)
assert abs(wall_excess-escape) < 0.01

# Hot but isotropic ions show no preference for the bottom at V = 0.
hot = 50.0
codes_hot = trace(rng.random(n), rng.normal(0, np.sqrt(hot/2), n),
                  np.sqrt(rng.exponential(hot, n)), 0.0, A0)
assert agrees(np.sum(codes_hot == 1), n, tau_e(0))

# Let random arrivals charge an initially neutral bottom.
potential, history = 0.0, []
for _ in range(160):
    hit_i = trace(*sample("ion", 4000), -potential, A0, N=25) == 1
    hit_e = trace(*sample("electron", 4000), potential, A0, N=25) == 1
    potential = max(0., potential+40*(hit_i.mean()-hit_e.mean()))
    history.append(potential)
V_sim = np.mean(history[60:])
assert abs(V_sim-V) < 0.8

# Vertical-ion limit, infinite-depth limit and a single-energy beam.
V_vertical = brentq(lambda v: v-Emean-V1*np.cos(np.pi*tau_e(v)),
                    Emean, Emax)
assert abs(balance(T=1e-9)-V_vertical) < 0.02


def deep_net(v):
    E, wt = ion_phases(v)
    ion = np.sum(wt*(np.sqrt(E)+np.sqrt(E-v)))/np.sqrt(Ti)
    return 2*ion/np.sqrt(np.pi)-deep_sum(v)


V_deep = brentq(deep_net, 1e-6, Emax-1e-9)
assert abs(balance(A=5000.)-V_deep) < 0.02
mono_i = G(np.sqrt(Emean/Ti)/(2*A0))
mono_e = tau_e(Emean)
assert mono_i > mono_e

# Bounds for monotone depth-only profiles, tried on a quadratic profile.
V_mouth, V_bottom = balance(profile="mouth"), balance(profile="bottom")
V_quad = balance(profile="quadratic")
assert V_mouth < V < V_quad < V_bottom

# Lateral potential difference that sends a central ion to a wall.
E_test = (V+Emax)/2
dV_side = (np.sqrt(E_test)+np.sqrt(E_test-V))**2/(2*A0**2)
one = (np.array([0.5]), np.array([0.]), np.array([np.sqrt(E_test)]))
assert trace(*one, -V, A0, N=500, side=0.95*dV_side)[0] == 1
assert trace(*one, -V, A0, N=500, side=1.05*dV_side)[0] == 2

# Largest range of a 3 eV secondary electron emitted from the bottom.
K2 = 3.0
range2 = 2*depth*K2/V
angles = np.linspace(0.01, np.pi/2-0.01, 301)
v2, acc = np.sqrt(2*e*K2/me), e*V/(me*depth)
dt = 2*v2/acc/4000
height, vertical = np.zeros(301), v2*np.sin(angles)
distance, aloft = np.zeros(301), np.ones(301, bool)
for _ in range(4002):
    height += vertical*dt-acc*dt*dt/2
    vertical -= acc*dt
    aloft &= height > 0
    distance += aloft*v2*np.cos(angles)*dt
assert abs(distance.max()/range2-1) < 0.003

# Sheath width and ion transit, from the space-charge-limited current.
J = e*n_edge*np.sqrt(e*Te/M)
sheath = np.sqrt(4*eps0/9*np.sqrt(2*e/M)*V0**1.5/J)
v_ion = np.sqrt(2*e*V0/M)
transit = 3*sheath/v_ion


def sheath_phi(x):
    return V0*(x/sheath)**(4/3)


h, mid = sheath*1e-3, sheath/2
curvature = (sheath_phi(mid+h)-2*sheath_phi(mid)+sheath_phi(mid-h))/h**2
charge = J/np.sqrt(2*e*sheath_phi(mid)/M)
assert abs(eps0*curvature/charge-1) < 1e-4
# The substitution x = sheath*q**3 removes the endpoint singularity.
time_num = quad(lambda q: 3*sheath*q*q
                / np.sqrt(2*e*sheath_phi(sheath*q**3)/M), 0, 1)[0]
assert abs(time_num/transit-1) < 1e-6
pressure, sigma = 10.0, 1e-18
gas = pressure*1e-3*sc.torr/(sc.k*300)
collisions = gas*sigma*sheath

# Parallel-plate estimate of charging time and RF ripple. Fringing fields, left
# out here, raise C and can more than double the charging time. The ripple is
# for a steady top surface; an insulating top surface ripples as well.
C = eps0*(1/depth+eps_r/oxide_left)
vv = np.linspace(0, 0.9*V, 200)
rate = np.array([tau_i(v)-tau_e(v) for v in vv])
t90 = C/J*np.sum((1/rate[1:]+1/rate[:-1])/2*np.diff(vv))
ripple = J*ti/(freq*C)

# Field-driven tunnelling through the oxide left below the trench.
phi_b, m_ox = 3.2*e, 0.42*me


def tunnel(F):
    front = e**3*F*F*me/(8*np.pi*sc.h*m_ox*phi_b)
    return front*np.exp(-8*np.pi*np.sqrt(2*m_ox)*phi_b**1.5/(3*sc.h*e*F))


F_tunnel = brentq(lambda F: np.log(tunnel(F)/(J*ti)), 3e8, 2e9)
W, wW = gauss_nodes(0, 2*e)
q, wq = gauss_nodes(0, 1)
H = phi_b+W
action = np.array([2*np.sum(wq*np.sqrt(2*m_ox*hh*(1-q)))*hh/(e*F_tunnel)
                   / sc.hbar for hh in H])
J_num = e*me/(2*np.pi**2*sc.hbar**3)*np.sum(wW*W*np.exp(-action))
assert abs(J_num/tunnel(F_tunnel)-1) < 0.1

E, wt = ion_phases(V)
passed = wt*G((np.sqrt(E)+np.sqrt(E-V))/(2*A0*np.sqrt(Ti)))
landing = np.sum(passed*(E-V))/np.sum(passed)
fraction_above = np.sum(wt)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("trench width", width*1e9, "nm")
show("trench depth", depth*1e9, "nm")
show("aspect ratio A", A0)
show("electron temperature Te", Te, "eV")
show("transverse ion temperature Ti", Ti, "eV")
show("RF sheath amplitude V1", V1, "V")
show("bias frequency", freq/1e3, "kHz")
show("sheath-edge density", n_edge*1e-6, "cm^-3")
show("electron/ion flux ratio without sheath", 1/flux_ratio)
show("mean sheath drop V0", V0, "V")
print(f"ion energy min, mean, max: {Emin:.2f}, {Emean:.2f}, {Emax:.2f} eV")
print(f"at V=0: tau_i, tau_e = {tau_i(0):.4f}, {tau_e(0):.4f}")
show("predicted bottom potential V", V, "V")
show("V from charging simulation", V_sim, "V")
show("eV/Te at balance", V/Te)
print(f"at balance: tau_i, tau_e = {ti:.4f}, {te:.4f}")
show("deep-trench formula for tau_e", te_deep)
show("fraction of ions with E > eV", fraction_above)
show("mean landing energy of ions at bottom", landing, "eV")
show("V for perfectly vertical ions", V_vertical, "V")
for A in (0.5, 1., 2., 5., 20., 50., 100.):
    show(f"V at A = {A:g}", balance(A=A), "V")
show("V as A tends to infinity", V_deep, "V")
print(f"beam of mean energy, V at its energy: tau_i, tau_e = "
      f"{mono_i:.4f}, {mono_e:.4f}")
print(f"V, potential jump at mouth / at bottom: "
      f"{V_mouth:.2f} / {V_bottom:.2f} V")
show("V, quadratic potential profile", V_quad, "V")
print(f"V, entrance barrier 3 V / 9 V: {balance(barrier=3.):.2f} / "
      f"{balance(barrier=9.):.2f} V")
print(f"V, electron capture halved / doubled: {balance(capture=.5):.2f} / "
      f"{balance(capture=2.):.2f} V")
show("V with Ti = 0.5 eV", balance(T=0.5), "V")
show("escaping ions = wall electron excess, per entering ion", escape)
show("ion energy used for lateral deflection", E_test, "eV")
show("lateral voltage that deflects it to a wall", dV_side, "V", 3)
show("largest range of 3 eV secondary electron", range2*1e9, "nm", 3)
show("ion current density at top", J*0.1, "mA/cm2", 3)
show("sheath width", sheath*1e3, "mm", 3)
show("ion transit time / RF period", transit*freq, "", 2)
show("ion collisions per sheath crossing at 10 mTorr", collisions, "", 2)
show("time to reach 90 % of V", t90*1e3, "ms", 2)
show("RF ripple of bottom potential, top surface steady", ripple, "V", 2)
show("mean field along wall", V/depth*1e-8, "MV/cm", 3)
show("oxide left below trench", oxide_left*1e9, "nm")
show("mean field in oxide left", V/oxide_left*1e-8, "MV/cm", 3)
show("field where tunnelling equals bottom ion current",
     F_tunnel*1e-8, "MV/cm", 3)
show("oxide thickness at that mean field", V/F_tunnel*1e9, "nm", 3)
print("all assertions hold")
```

Output:

```
trench width: 100 nm
trench depth: 1000 nm
aspect ratio A: 10
electron temperature Te: 3 eV
transverse ion temperature Ti: 0.1 eV
RF sheath amplitude V1: 50 V
bias frequency: 400 kHz
sheath-edge density: 6e+10 cm^-3
electron/ion flux ratio without sheath: 107.7
mean sheath drop V0: 57.08 V
ion energy min, mean, max: 8.58, 58.58, 108.58 eV
at V=0: tau_i, tau_e = 0.7158, 0.0499
predicted bottom potential V: 93.92 V
V from charging simulation: 94.1 V
eV/Te at balance: 31.31
at balance: tau_i, tau_e = 0.1820, 0.1820
deep-trench formula for tau_e: 0.1853
fraction of ions with E > eV: 0.2502
mean landing energy of ions at bottom: 9.816 eV
V for perfectly vertical ions: 100.2 V
V at A = 0.5: 15.05 V
V at A = 1: 25.59 V
V at A = 2: 45.36 V
V at A = 5: 78.29 V
V at A = 20: 99.5 V
V at A = 50: 101.1 V
V at A = 100: 101.3 V
V as A tends to infinity: 101.4 V
beam of mean energy, V at its energy: tau_i, tau_e = 0.5546, 0.1509
V, potential jump at mouth / at bottom: 68.87 / 107.69 V
V, quadratic potential profile: 102.1 V
V, entrance barrier 3 V / 9 V: 105.68 / 108.51 V
V, electron capture halved / doubled: 104.15 / 69.40 V
V with Ti = 0.5 eV: 80.53 V
escaping ions = wall electron excess, per entering ion: 0.4258
ion energy used for lateral deflection: 101.3 eV
lateral voltage that deflects it to a wall: 0.815 V
largest range of 3 eV secondary electron: 63.9 nm
ion current density at top: 2.59 mA/cm2
sheath width: 0.38 mm
ion transit time / RF period: 0.027
ion collisions per sheath crossing at 10 mTorr: 0.12
time to reach 90 % of V: 1.1 ms
RF ripple of bottom potential, top surface steady: 0.15 V
mean field along wall: 0.939 MV/cm
oxide left below trench: 500 nm
mean field in oxide left: 1.88 MV/cm
field where tunnelling equals bottom ion current: 9.69 MV/cm
oxide thickness at that mean field: 96.9 nm
all assertions hold
```
